# Lucky-electron mean free path from a silicon ionisation slope: test program

```python
"""Lucky-electron mean free path from a silicon ionisation slope.

Result under test: alpha = 1/(lam*(exp(Eth/(q*F*lam))-1)), so at low field
ln(alpha) against 1/F has slope -b with b = Eth/(q*lam), and lam = Eth/(q*b).
alpha: ionisations per cm; F: field in V/cm; lam: mean free path in cm;
Eth: threshold in eV (Eth/q has the same number in volts).
The simulation uses lam = 1 and q*F = 1, with mass 1; its threshold is
x = Eth/(q*F*lam). It reports y = alpha*lam.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

slope = 1.23e6
threshold = 1.8
field = 3.0e5
window = 1 / np.linspace(1 / 4.0e5, 1 / 2.0e5, 41)
phonon = 0.063
rough_prefactor = 7.0e5
temperature = 300.0
gap = 1.12
tunnel_mass = 0.2


def alpha_renewal(F, lam):
    return 1 / (lam * np.expm1(threshold / (F * lam)))


def alpha_field_prefactor(F, lam):
    return F / threshold * np.exp(-threshold / (F * lam))


def fitted_slope(law, lam):
    return -np.polyfit(1 / window, np.log(law(window, lam)), 1)[0]


def local_slope(law, F, lam):
    u = 1 / F
    h = 1e-4 * u
    upper = np.log(law(1 / (u + h), lam))
    lower = np.log(law(1 / (u - h), lam))
    return -(upper - lower) / (2 * h)


def simulate(x, loss_fraction, seed, reset=False, n=5000, flights=900):
    """Follow electrons with null collisions and exact threshold crossing."""
    rng = np.random.default_rng(seed)
    vmax = np.sqrt(2 * x)
    loss = loss_fraction * x
    vz = np.zeros(n)
    vp = np.zeros(n)
    hits = phonons = 0
    distance = 0.0
    for k in range(flights):
        time = rng.exponential(1 / vmax, n)
        to_threshold = np.sqrt(np.maximum(2 * x - vp**2, 0)) - vz
        ionised = time >= to_threshold
        time = np.minimum(time, to_threshold)
        dz = vz * time + time**2 / 2
        vz = vz + time
        energy = (vz**2 + vp**2) / 2
        real = rng.random(n) * vmax < np.sqrt(2 * energy)
        scattered = real & ~ionised & (energy >= loss)
        if reset:
            speed = np.zeros(n)
        else:
            speed = np.sqrt(2 * np.maximum(energy - loss, 0))
        mu = rng.uniform(-1, 1, n)
        vz = np.where(scattered, speed * mu, vz)
        vp = np.where(scattered, speed * np.sqrt(1 - mu**2), vp)
        vz[ionised] = 0
        vp[ionised] = 0
        if k >= 200:
            hits += int(ionised.sum())
            phonons += int(scattered.sum())
            distance += dz.sum()
    return hits / distance, hits, phonons, distance


# Main inference and its exponential correction.
lam = threshold / slope
x_ref = threshold / (field * lam)
y_lucky = alpha_renewal(field, lam) * lam
slope_renewal = local_slope(alpha_renewal, field, lam)
slope_prefactor = local_slope(alpha_field_prefactor, field, lam)
assert abs(slope_renewal / (slope / (1 - np.exp(-slope / field))) - 1) < 1e-6
assert abs(slope_prefactor / (slope + field) - 1) < 1e-6
lam_fit = brentq(lambda s: fitted_slope(alpha_renewal, s) - slope,
                 0.7 * lam, 1.5 * lam)
lam_pref = brentq(lambda s: fitted_slope(alpha_field_prefactor, s) - slope,
                  0.8 * lam, 3 * lam)

# Full-reset trajectories test the renewal law; five standard errors allowed.
reset_results = []
for x, seed in ((2.0, 11), (x_ref, 12)):
    y, hits, _, _ = simulate(x, 0.0, seed, reset=True)
    expected = 1 / np.expm1(x)
    assert abs(y / expected - 1) < 5 / np.sqrt(hits)
    reset_results.append(y)

# Phonon scattering that removes only part of the energy.
ratio = phonon / threshold
xs = np.arange(2.0, 11.0)
ys = []
counts = []
for i, x in enumerate(xs):
    y, hits, phonons, distance = simulate(x, ratio, 100 + i)
    # Stored kinetic energy at the ends of the record is a small remainder.
    balance = (hits * x + phonons * ratio * x) / distance
    assert abs(balance - 1) < 0.01
    assert y > 1 / np.expm1(x)
    ys.append(y)
    counts.append(hits)
ys = np.array(ys)
counts = np.array(counts)
log_y = np.log(ys)
fit = np.polyfit(xs, log_y, 3)
residual = np.abs(np.polyval(fit, xs) - log_y)
# Counting noise plus a small allowance for the smooth cubic interpolation.
assert np.all(residual < 5 / np.sqrt(counts) + 0.05)


def slope_root(coef):
    derivative = np.polyder(coef)
    return brentq(lambda x: -x * np.polyval(derivative, x) - slope / field,
                  2.0, 10.0)


target_alpha = rough_prefactor * np.exp(-slope / field)
target_xy = target_alpha * threshold / field


def size_root(coef):
    return brentq(lambda x: np.polyval(coef, x) + np.log(x)
                  - np.log(target_xy), 2.0, 10.0)


x_slope = slope_root(fit)
x_size = size_root(fit)
lam_slope = threshold / (field * x_slope)
lam_size = threshold / (field * x_size)
alpha_slope = np.exp(np.polyval(fit, x_slope)) / lam_slope
rng = np.random.default_rng(7)
samples = []
for _ in range(200):
    noisy = log_y + rng.normal(size=len(xs)) / np.sqrt(counts)
    coef = np.polyfit(xs, noisy, 3)
    samples.append([threshold / (field * slope_root(coef)),
                    threshold / (field * size_root(coef))])
errors = np.std(samples, axis=0)

# Thermal occupation lowers the mean net energy loss per collision.
y_cold = simulate(x_ref, ratio, 301)[0]
kT = const.k * temperature / const.e
occupation = 1 / np.expm1(phonon / kT)
net_loss = phonon / (1 + 2 * occupation)
y_warm = simulate(x_ref, net_loss / threshold, 302)[0]

# WKB exponent for a triangular barrier equal to the band gap.
mass = tunnel_mass * const.m_e
field_si = field * 100
width = gap / field_si


def decay(z):
    barrier = max(gap - field_si * z, 0) * const.e
    return np.sqrt(2 * mass * barrier) / const.hbar


tunnel_exponent = 2 * width * quad(lambda s: decay(s * width), 0, 1)[0]
assert tunnel_exponent > 20


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


nm = 1e7
show("Given exponential slope b", slope, "V/cm")
show("Assumed threshold", threshold, "eV")
show("Reference field", field, "V/cm")
show("Fit window, lowest field", window.min(), "V/cm")
show("Fit window, highest field", window.max(), "V/cm")
show("Mean free path Eth/(q b)", lam * nm, "nm")
show("Mean free path Eth/(q b)", lam, "cm")
show("Threshold distance at reference field", threshold / field * nm, "nm")
show("Energy gained per mean free path", field * lam, "eV")
show("Ratio b/F", x_ref, "")
show("Collision-free probability", np.exp(-x_ref), "")
show("Renewal alpha", alpha_renewal(field, lam), "1/cm")
show("Simple exponential alpha", np.exp(-x_ref) / lam, "1/cm")
show("Predicted prefactor 1/lam", 1 / lam, "1/cm")
show("Rough measured prefactor, input", rough_prefactor, "1/cm")
show("Local slope, renewal law", slope_renewal, "V/cm")
show("Local slope, field-proportional prefactor", slope_prefactor, "V/cm")
show("Mean path, renewal law fitted in window", lam_fit * nm, "nm")
show("Mean path, field-proportional prefactor", lam_pref * nm, "nm")
for value in (gap, 1.5 * gap):
    show(f"Mean path for threshold {value:.2f} eV", value / slope * nm, "nm")
show("Reset simulation, alpha*lam at x=2", reset_results[0], "")
show("Renewal formula, alpha*lam at x=2", 1 / np.expm1(2.0), "")
show("Reset simulation, alpha*lam at b/F", reset_results[1], "")
show("Renewal formula, alpha*lam at b/F", y_lucky, "")
show("Rough phonon energy, input", phonon, "eV")
for x, y, count in zip(xs, ys, counts):
    print(f"Phonon model x={x:.0f}: alpha*lam={y:.3e}, events={count}")
show("Phonon/lucky alpha ratio at same lam", y_cold / y_lucky, "", ".3g")
show("Phonon-model lam from slope", lam_slope * nm, "nm", ".3g")
show("Its statistical error", errors[0] * nm, "nm", ".2g")
show("Phonon-model alpha at that lam", alpha_slope, "1/cm", ".3g")
show("Rough target alpha", target_alpha, "1/cm", ".3g")
show("Phonon-model lam from rough magnitude", lam_size * nm, "nm", ".3g")
show("Its statistical error", errors[1] * nm, "nm", ".2g")
show("Temperature", temperature, "K")
show("Phonon occupation", occupation, "", ".3g")
show("Mean net loss per collision", net_loss, "eV", ".3g")
show("Alpha ratio, reduced loss/full loss", y_warm / y_cold, "", ".3g")
show("Rough tunnelling mass, input", tunnel_mass, "electron masses")
show("Rough band gap, input", gap, "eV")
show("WKB tunnelling exponent", tunnel_exponent, "", ".3g")
print("finished without a failed check")
```

It prints:

```
Given exponential slope b: 1.23e+06 V/cm
Assumed threshold: 1.8 eV
Reference field: 3e+05 V/cm
Fit window, lowest field: 2e+05 V/cm
Fit window, highest field: 4e+05 V/cm
Mean free path Eth/(q b): 14.63 nm
Mean free path Eth/(q b): 1.463e-06 cm
Threshold distance at reference field: 60 nm
Energy gained per mean free path: 0.439 eV
Ratio b/F: 4.1
Collision-free probability: 0.01657
Renewal alpha: 1.152e+04 1/cm
Simple exponential alpha: 1.132e+04 1/cm
Predicted prefactor 1/lam: 6.833e+05 1/cm
Rough measured prefactor, input: 7e+05 1/cm
Local slope, renewal law: 1.251e+06 V/cm
Local slope, field-proportional prefactor: 1.53e+06 V/cm
Mean path, renewal law fitted in window: 14.83 nm
Mean path, field-proportional prefactor: 18.81 nm
Mean path for threshold 1.12 eV: 9.106 nm
Mean path for threshold 1.68 eV: 13.66 nm
Reset simulation, alpha*lam at x=2: 0.1564
Renewal formula, alpha*lam at x=2: 0.1565
Reset simulation, alpha*lam at b/F: 0.01684
Renewal formula, alpha*lam at b/F: 0.01685
Rough phonon energy, input: 0.063 eV
Phonon model x=2: alpha*lam=4.236e-01, events=333282
Phonon model x=3: alpha*lam=2.368e-01, events=155687
Phonon model x=4: alpha*lam=1.379e-01, events=77991
Phonon model x=5: alpha*lam=7.819e-02, events=39535
Phonon model x=6: alpha*lam=4.153e-02, events=19426
Phonon model x=7: alpha*lam=1.972e-02, events=8671
Phonon model x=8: alpha*lam=8.649e-03, events=3670
Phonon model x=9: alpha*lam=3.587e-03, events=1493
Phonon model x=10: alpha*lam=1.383e-03, events=567
Phonon/lucky alpha ratio at same lam: 7.74
Phonon-model lam from slope: 9.99 nm
Its statistical error: 0.048 nm
Phonon-model alpha at that lam: 4.01e+04 1/cm
Rough target alpha: 1.16e+04 1/cm
Phonon-model lam from rough magnitude: 7.48 nm
Its statistical error: 0.014 nm
Temperature: 300 K
Phonon occupation: 0.0958
Mean net loss per collision: 0.0529 eV
Alpha ratio, reduced loss/full loss: 1.11
Rough tunnelling mass, input: 0.2 electron masses
Rough band gap, input: 1.12 eV
WKB tunnelling exponent: 121
finished without a failed check
```
